# Comment on an argument for single-photon absorption by a free electron: test program

```python
"""
Result under test: a free electron cannot absorb one photon, whereas in a
static potential V(x) the dipole element between energy eigenstates is
    x_fi = <f|V'|i> / (m w^2),   hbar w = E_f - E_i,  w not zero.
For V = -(hbar^2/m a^2) sech^2(x/a), in units hbar = m = a = 1,
    x_qk = -i pi / (sqrt((1+k^2)(1+q^2)) sinh(pi (q-k)/2)),
and the absorption probability per passage into one direction is
    P = (F/2)^2 |x_qk|^2 / (|k| |q|),   perturbation F x cos(w t).
k, q: initial and final wave numbers (q < 0 means backward);
w: photon angular frequency; F: force amplitude of the light.
Scattering states have unit incident amplitude.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.fft import fft, ifft
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# ---------- physical parameters of the example ----------
width = 0.1e-9                       # a, metres
field = 4.0e9                        # light field amplitude, V/m
k_in, q_out = 1.0, 2.0               # in units 1/a
omega = (q_out**2 - k_in**2) / 2
hbar, mass, charge = const.hbar, const.m_e, const.e
unit_eV = hbar**2 / (mass * width**2) / charge
force = charge * field * width / (unit_eV * charge)
rest_eV = mass * const.c**2 / charge
photon_eV = omega * unit_eV
speed_in = hbar * k_in / (mass * width)
speed_out = hbar * q_out / (mass * width)
beta = speed_in / const.c

# ---------- energy and momentum of a free electron ----------
# Energies and c*momenta are measured in units of the rest energy.


def leftover(momentum, photon, cosine):
    """Energy left over if the electron takes all the photon momentum."""
    sine = np.sqrt(1 - cosine**2)
    along = momentum * cosine + photon
    across = momentum * sine
    final = np.sqrt(1 + along**2 + across**2)
    return np.sqrt(1 + momentum**2) + photon - final


for momentum in (0.0, 0.01, 0.5, 3.0):
    for photon in (0.01, 0.3, 2.0, 10.0):
        for cosine in (-1.0, 0.2, 1.0):
            direct = leftover(momentum, photon, cosine)
            start = np.sqrt(1 + momentum**2)
            end = np.sqrt(1 + momentum**2 + photon**2
                          + 2 * momentum * photon * cosine)
            derived = (2 * photon * (start - momentum * cosine)
                       / (start + photon + end))
            assert direct > 0
            assert abs(direct - derived) < 1e-12


def slow_balance(photon):
    """Nonrelativistic energy balance, photon along the motion."""
    return beta**2 / 2 + photon - (beta + photon)**2 / 2


false_root = brentq(slow_balance, 0.5, 3.0)
assert abs(false_root - 2 * (1 - beta)) < 1e-10
momentum_in = beta / np.sqrt(1 - beta**2)
left_at_root = leftover(momentum_in, false_root, 1.0)
assert left_at_root > 0.5
left_eV = leftover(momentum_in, photon_eV / rest_eV, 1.0) * rest_eV

# ---------- exact scattering states of the sech^2 well ----------
xs, ks = sp.symbols("x k", real=True)
ts = sp.tanh(xs)
psi = (ks + sp.I * ts) * sp.exp(sp.I * ks * xs)
residual = (-sp.diff(psi, xs, 2) / 2 - (1 - ts**2) * psi
            - ks**2 * psi / 2)
assert sp.simplify(sp.expand(residual * sp.exp(-sp.I * ks * xs))) == 0


def state(k, x):
    wave = (k + 1j * np.tanh(x)) * np.exp(1j * k * x)
    return wave / np.sqrt(1 + k * k)


def state_slope(k, x):
    t = np.tanh(x)
    slope = 1j * (1 - t**2) + 1j * k * (k + 1j * t)
    return slope * np.exp(1j * k * x) / np.sqrt(1 + k * k)


def x_closed(q, k):
    norm = np.sqrt((1 + k * k) * (1 + q * q))
    return -1j * np.pi / (norm * np.sinh(np.pi * (q - k) / 2))


# ---------- length, velocity and force forms by quadrature ----------
eta = 0.002                          # convergence factor exp(-(eta x)^2)
step = 0.05
grid = step * np.arange(-60000, 60001)
damping = np.exp(-(eta * grid)**2)
slope_V = 2 * np.tanh(grid) * (1 - np.tanh(grid)**2)


def three_forms(q, k):
    w = (q * q - k * k) / 2
    bra = np.conj(state(q, grid))
    ket = state(k, grid)
    length = np.sum(bra * grid * ket * damping) * step
    p_elem = np.sum(bra * -1j * state_slope(k, grid) * damping) * step
    f_elem = np.sum(bra * slope_V * ket) * step
    return length, p_elem / (1j * w), f_elem / w**2


# The finite eta leaves errors of at most about 12 eta^2 = 5e-5.
for q, k in ((2.0, 1.0), (-2.0, 1.0), (1.7, 0.4), (-1.3, 0.3)):
    by_length, by_velocity, by_force = three_forms(q, k)
    assert abs(by_force - x_closed(q, k)) < 1e-9
    assert abs(by_length - x_closed(q, k)) < 1e-4
    assert abs(by_velocity - x_closed(q, k)) < 1e-4
forward_forms = three_forms(q_out, k_in)
backward_forms = three_forms(-q_out, k_in)

# Plane waves: the same damped integral vanishes.
free_p = k_in * np.sum(np.exp(1j * (k_in - q_out) * grid) * damping) * step
assert abs(free_p) < 1e-8

# Which region supplies the integral?
product = np.conj(state(q_out, grid)) * state(k_in, grid)


def cut_integral(weight, limit):
    inside = np.abs(grid) <= limit + step / 4
    return np.trapezoid((product * weight)[inside], dx=step) \
        if hasattr(np, "trapezoid") \
        else np.trapz((product * weight)[inside], dx=step)


force_cuts = {r: cut_integral(slope_V, r).imag / omega**2
              for r in (1, 2, 3, 5)}
length_cuts = {r: cut_integral(grid, r).imag for r in (20, 22, 24)}
exact_imag = x_closed(q_out, k_in).imag
assert abs(force_cuts[5] - exact_imag) < 1e-3
assert np.ptp(list(length_cuts.values())) > 10

# ---------- the force identity for a potential without closed form ----------
barrier = 0.7                        # V = barrier * exp(-x^2)


def barrier_state(k):
    edge = 8.0

    def equation(x, y):
        return [y[1], (2 * barrier * np.exp(-x * x) - k * k) * y[0]]

    first = np.exp(1j * k * edge)
    sol = solve_ivp(equation, (edge, -edge), [first, 1j * k * first],
                    method="DOP853", rtol=1e-10, atol=1e-12,
                    dense_output=True)
    u, du = sol.y[:, -1]
    right_going = (u + du / (1j * k)) / 2 * np.exp(1j * k * edge)
    left_going = (u - du / (1j * k)) / 2 * np.exp(-1j * k * edge)
    wave = np.exp(1j * k * grid)
    left = grid < -edge
    wave[left] = (right_going * np.exp(1j * k * grid[left])
                  + left_going * np.exp(-1j * k * grid[left]))
    middle = np.abs(grid) <= edge
    wave[middle] = sol.sol(grid[middle])[0]
    return wave / right_going


pair = np.conj(barrier_state(q_out)) * barrier_state(k_in)
barrier_slope = -2 * grid * barrier * np.exp(-grid**2)
barrier_length = np.sum(pair * grid * damping) * step
barrier_force = np.sum(pair * barrier_slope) * step / omega**2
assert abs(barrier_force) > 0.05
assert abs(barrier_length - barrier_force) < 1e-3

# ---------- absorption probability per passage ----------


def probability(q, k):
    return (force / 2)**2 * abs(x_closed(q, k))**2 / abs(k * q)


def probability_SI(q):
    element = abs(x_closed(q, k_in)) * width**2
    rate = charge * field / (2 * hbar)
    return rate**2 * element**2 / (speed_in * speed_out)


p_forward = probability_SI(q_out)
p_backward = probability_SI(-q_out)

# ---------- wave packets under the same light pulse ----------
# Rows: no force, sech^2 well, uniform static force.
points, box = 4096, 1200.0
dx = box / points
x = dx * (np.arange(points) - points // 2)
wave_number = 2 * np.pi * np.fft.fftfreq(points, dx)
sigma, x_start, duration, ramp = 20.0, -120.0, 240.0, 30.0
static_force = 0.005
steps = 4800
dt = duration / steps
potentials = np.array([0 * x, -(1 - np.tanh(x)**2), -static_force * x])
packet = np.exp(-(x - x_start)**2 / (4 * sigma**2) + 1j * k_in * x)
waves = np.array([packet] * 3)

times = dt * np.arange(steps + 1)
rise = np.clip(np.minimum(times, duration - times) / ramp, 0, 1)
impulse = force / omega * np.sin(np.pi * rise / 2)**2
impulse = impulse * np.sin(omega * times)
impulse[-1] = 0.0                    # the pulse leaves no net impulse
half_kinetic = np.exp(-0.25j * dt * wave_number**2)
full_kinetic = half_kinetic**2
static_phase = np.exp(-1j * dt * potentials)
waves = ifft(fft(waves, axis=1) * half_kinetic, axis=1)
for n in range(steps):
    kick = np.exp(-1j * x * (impulse[n + 1] - impulse[n]))
    waves = fft(waves * static_phase * kick, axis=1)
    if n < steps - 1:
        waves = ifft(waves * full_kinetic, axis=1)
spectra = np.abs(waves)**2
spectra /= spectra.sum(axis=1, keepdims=True)


def gaussian_weights(centre):
    weights = np.exp(-2 * sigma**2 * (wave_number - centre)**2)
    return weights / weights.sum()


ahead = wave_number > 1.5
behind = wave_number < -1.5
free_side = spectra[0, ahead | behind].sum()
well_forward = spectra[1, ahead].sum()
well_backward = spectra[1, behind].sum()
side_energy = (np.sum(spectra[1, ahead] * wave_number[ahead]**2 / 2)
               / well_forward)
shifted_k = k_in + static_force * duration
free_change = np.abs(spectra[0] - gaussian_weights(k_in)).max()
uniform_change = np.abs(spectra[2] - gaussian_weights(shifted_k)).max()
assert free_side < 1e-12
assert free_change < 1e-8
assert uniform_change < 1e-8

# Average the sharp-energy prediction over the packet.
weights = gaussian_weights(k_in)
used = weights > 1e-14
k_used = wave_number[used]
q_used = np.sqrt(k_used**2 + 2 * omega)
mean_forward = np.sum(weights[used] * probability(q_used, k_used))
mean_backward = np.sum(weights[used] * probability(-q_used, k_used))
# Higher orders in the field and the time step limit the agreement;
# the small backward amplitude is the more sensitive one.
assert abs(well_forward / mean_forward - 1) < 0.01
assert abs(well_backward / mean_backward - 1) < 0.10
assert abs(well_forward / p_forward - 1) < 0.02
assert abs(side_energy - (k_in**2 / 2 + omega)) < 0.02

# ---------- printed numbers ----------
per_nm = 1e-9 / width
photon_k = photon_eV * charge / (hbar * const.c) * 1e-9
intensity = const.epsilon_0 * const.c * field**2 / 2
print(f"well width a = {width*1e9:.2f} nm")
print(f"well depth = {unit_eV:.3f} eV")
print(f"light field amplitude = {field*1e-9:.1f} V/nm")
print(f"light intensity = {intensity:.2e} W/m^2")
print(f"initial electron energy = {k_in**2/2*unit_eV:.3f} eV")
print(f"final electron energy = {q_out**2/2*unit_eV:.3f} eV")
print(f"photon energy = {photon_eV:.3f} eV")
print(f"initial speed = {speed_in:.3e} m/s")
print(f"final speed = {speed_out:.3e} m/s")
print(f"initial speed / c = {beta:.5f}")
print(f"free electron: energy left over = {left_eV:.3f} eV")
print(f"free electron: energy it could take = {photon_eV-left_eV:.4f} eV")
print(f"spurious nonrelativistic root = {false_root*rest_eV/1e3:.1f} keV")
print(f"left over at that root = {left_at_root*rest_eV/1e3:.1f} keV")
print(f"initial wave number = {k_in*per_nm:.2f} 1/nm")
print(f"final wave number = {q_out*per_nm:.2f} 1/nm")
print(f"photon wave number = {photon_k:.4f} 1/nm")
from_well = (q_out - k_in) * per_nm - photon_k
print(f"forward wave number gain minus photon's = {from_well:.3f} 1/nm")
print(f"photon frequency, model units = {omega:.2f}")
print(f"force amplitude F, model units = {force:.5f}")
print("Imaginary parts of x_fi, units a^2:")
for name, forms, q in (("forward", forward_forms, q_out),
                       ("backward", backward_forms, -q_out)):
    print(f"  {name}, closed form = {x_closed(q, k_in).imag:.5f}")
    for label, value in zip(("length", "velocity", "force"), forms):
        print(f"  {name}, {label} form = {value.imag:.5f}")
for limit, value in force_cuts.items():
    print(f"force form cut at {limit} a = {value:.5f} a^2")
for limit, value in length_cuts.items():
    print(f"length form cut at {limit} a = {value:.2f} a^2")
print(f"Gaussian barrier height, model units = {barrier:.2f}")
print(f"barrier |x_fi|, length form = {abs(barrier_length):.5f} a^2")
print(f"barrier |x_fi|, force form = {abs(barrier_force):.5f} a^2")
print(f"absorption probability, forward = {p_forward:.3e}")
print(f"absorption probability, backward = {p_backward:.3e}")
print(f"packet-averaged prediction, forward = {mean_forward:.3e}")
print(f"packet-averaged prediction, backward = {mean_backward:.3e}")
print(f"wave packet in well, forward = {well_forward:.3e}")
print(f"wave packet in well, backward = {well_backward:.3e}")
print(f"forward sideband mean energy = {side_energy*unit_eV:.2f} eV")
print(f"wave packet without force, sidebands = {free_side:.0e}")
print(f"uniform force, model units = {static_force:.3f}")
print(f"uniform force: expected mean k = {shifted_k:.3f} 1/a")
mean_k = np.sum(spectra[2] * wave_number)
print(f"uniform force with light: mean k = {mean_k:.3f} 1/a")
print(f"largest change of its k distribution = {uniform_change:.0e}")
print("ALL CHECKS PASSED")
```

Output:

```
well width a = 0.10 nm
well depth = 7.620 eV
light field amplitude = 4.0 V/nm
light intensity = 2.12e+16 W/m^2
initial electron energy = 3.810 eV
final electron energy = 15.240 eV
photon energy = 11.430 eV
initial speed = 1.158e+06 m/s
final speed = 2.315e+06 m/s
initial speed / c = 0.00386
free electron: energy left over = 11.386 eV
free electron: energy it could take = 0.0443 eV
spurious nonrelativistic root = 1018.1 keV
left over at that root = 388.2 keV
initial wave number = 10.00 1/nm
final wave number = 20.00 1/nm
photon wave number = 0.0579 1/nm
forward wave number gain minus photon's = 9.942 1/nm
photon frequency, model units = 1.50
force amplitude F, model units = 0.05249
Imaginary parts of x_fi, units a^2:
  forward, closed form = -0.43169
  forward, length form = -0.43171
  forward, velocity form = -0.43170
  forward, force form = -0.43169
  backward, closed form = 0.01785
  backward, length form = 0.01785
  backward, velocity form = 0.01785
  backward, force form = 0.01785
force form cut at 1 a = -0.14378 a^2
force form cut at 2 a = -0.38550 a^2
force form cut at 3 a = -0.43171 a^2
force form cut at 5 a = -0.43183 a^2
length form cut at 20 a = 25.12 a^2
length form cut at 22 a = -42.90 a^2
length form cut at 24 a = 7.12 a^2
Gaussian barrier height, model units = 0.70
barrier |x_fi|, length form = 0.48806 a^2
barrier |x_fi|, force form = 0.48804 a^2
absorption probability, forward = 6.419e-05
absorption probability, backward = 1.098e-07
packet-averaged prediction, forward = 6.420e-05
packet-averaged prediction, backward = 1.116e-07
wave packet in well, forward = 6.424e-05
wave packet in well, backward = 1.114e-07
forward sideband mean energy = 15.24 eV
wave packet without force, sidebands = 5e-28
uniform force, model units = 0.005
uniform force: expected mean k = 2.200 1/a
uniform force with light: mean k = 2.200 1/a
largest change of its k distribution = 1e-15
ALL CHECKS PASSED
```
